# Soft-photon spectrum of orthopositronium from E1 and M1 emission

An orthopositronium atom at rest decays to three photons. If one of them is soft, with energy $\hbar\omega\ll mc^2$, the tree-level rate per unit photon energy, for a free pair at threshold, is proportional to $\omega$. That calculation ignores the binding, and it cannot hold when $\hbar\omega$ reaches the atomic scale $mc^2\alpha^2$: the photon energy is then comparable to the spacing of the atomic levels, although the wavelength is still much larger than the atom. A neutral atom radiates through its dipole moments, and the electron and positron annihilate afterwards, into two hard photons. The spectrum is therefore set by what the atom does between the two events.

Gaussian units are used, with electron charge $-e$, $\alpha=e^2/\hbar c$, $x=\hbar\omega/mc^2$ and $\mathbf r=\mathbf r_e-\mathbf r_p$. The atom has $H=p^2/m-e^2/r$ and the ground state $\psi_0(r)=\psi_0(0)e^{-r/a}$, where $a=2\hbar^2/me^2$, $\psi_0(0)^2=1/\pi a^3=(m\alpha c/\hbar)^3/8\pi$ and $E_0=-mc^2\alpha^2/4$. The initial spin is unpolarised. Everything is at leading order in $\alpha$ and $x$; recoil, retardation, P-level fine structure and the orthopositronium width are left out.

Two photons form a state even under charge conjugation, and the triplet S state is odd. The soft photon must first take the atom to an even state: a triplet P state by electric dipole (E1) emission, or the singlet S state, parapositronium, by magnetic dipole (M1) emission. Emission from distances of order $\hbar/mc$ would add a local term, containing the soft field but no propagator $1/\hbar\omega$, and is smaller by a factor of order $x$.

The annihilation amplitude is needed to first order in the relative momentum. Let $\mathbf q=\mathbf p/mc$, let the hard photons travel along $\pm\mathbf n$ with four-momenta $k_1,k_2$ in units of $mc$, and take real polarisations $\boldsymbol\epsilon_1,\boldsymbol\epsilon_2$ perpendicular to $\mathbf n$. Without charge factors,

$$M=\bar v\left[\not\epsilon_2\frac{\not q-\not k_1+1}{(q-k_1)^2-1}\not\epsilon_1+(1\leftrightarrow2)\right]u .$$

To this order the first denominator is $-2(1-\mathbf q\cdot\mathbf n)$. The Dirac equation gives $(\not q+1)\not\epsilon_1u=-2(\mathbf q\cdot\boldsymbol\epsilon_1)u$, so

$$M=\bar v\left[\frac{2(\mathbf q\cdot\boldsymbol\epsilon_1)\not\epsilon_2+\not\epsilon_2\not k_1\not\epsilon_1}{2(1-\mathbf q\cdot\mathbf n)}+\frac{2(\mathbf q\cdot\boldsymbol\epsilon_2)\not\epsilon_1+\not\epsilon_1\not k_2\not\epsilon_2}{2(1+\mathbf q\cdot\mathbf n)}\right]u .$$

Insert $u=(\xi,\tfrac12\boldsymbol\sigma\cdot\mathbf q\,\xi)$ and $v=(-\tfrac12\boldsymbol\sigma\cdot\mathbf q\,\eta,\eta)$, and define $\tau=\mathbf n\cdot(\boldsymbol\epsilon_1\times\boldsymbol\epsilon_2)$ and $\delta=\boldsymbol\epsilon_1\cdot\boldsymbol\epsilon_2$. Then $\bar v\not\epsilon_2u=-\eta^\dagger\boldsymbol\sigma\cdot\boldsymbol\epsilon_2\xi$. With $\sigma_a=\boldsymbol\sigma\cdot\mathbf a$, the Pauli products are $\sigma_{\epsilon_2}\sigma_{\epsilon_1}=\delta-i\tau\sigma_n$ and $\sigma_{\epsilon_2}\sigma_n\sigma_{\epsilon_1}=i\tau-\delta\sigma_n$. Hence

$$\bar v\not\epsilon_2\not k_1\not\epsilon_1u=\eta^\dagger\left\{\sigma_{\epsilon_2}\sigma_n\sigma_{\epsilon_1}+\tfrac12[\sigma_{\epsilon_2}\sigma_{\epsilon_1},\sigma_q]\right\}\xi=\eta^\dagger\{i\tau-\delta\sigma_n+\tau\,\boldsymbol\sigma\cdot(\mathbf n\times\mathbf q)\}\xi .$$

Exchanging the photons also reverses $\mathbf n$. This leaves $\tau$ unchanged and reverses the last two terms. In the sum the $\mathbf n\times\mathbf q$ terms cancel, while the $\delta\sigma_n$ terms survive through the difference of the denominators:

$$M=\eta^\dagger\{i\tau-S_{ij}q_i\sigma_j\}\xi,\qquad S_{ij}=\epsilon_{1i}\epsilon_{2j}+\epsilon_{2i}\epsilon_{1j}+\delta\,n_in_j .$$

$S_{ij}$ is symmetric, so the $J=1$ combination $\mathbf q\times\boldsymbol\sigma$ is absent, and only $^3P_0$ and $^3P_2$ contribute.

A bound pair with spin matrix $\Phi$ replaces $\eta^\dagger X\xi$ by $\mathrm{Tr}(X\Phi)$, where $\Phi=1/\sqrt2$ for the singlet and $\boldsymbol\sigma\cdot\mathbf e/\sqrt2$ for a triplet with unit vector $\mathbf e$. Singlet annihilation thus has amplitude $\sqrt2\,i\tau\psi_0(0)$. Each hard photon brings a field factor $\sqrt{2\pi\hbar^2/mV}$, and the propagator brings $1/mc^2$. In the golden rule, with $k=mc/\hbar$, a factor $1/2$ for identical photons, $d(2\hbar ck)=2\hbar c\,dk$ and $\sum2\tau^2=4$,

$$\Gamma_p=\frac{2\pi}{\hbar}\,\frac12\,\frac{k^2}{2\pi^2}\,\frac1{2\hbar c}\left(\frac{2\pi e^2\hbar^2}{m^2c^2}\right)^2 4\psi_0(0)^2=\frac{4\pi\alpha^2\hbar^2}{m^2c}\psi_0(0)^2=\frac{mc^2\alpha^5}{2\hbar}.$$

The vector potential of the soft photon may be taken as uniform. Up to $\hbar\omega\sim mc^2\alpha^2$ the wavelength far exceeds the atom. At higher energy only distances from the origin of order $\hbar/\sqrt{m\hbar\omega}$, the range of the intermediate propagator, matter, and these are smaller than $c/\omega$ by a factor $\sqrt x$. The relative momentum then enters both the kinetic energy and the annihilation amplitude as $\mathbf p+e\mathbf A/c$. Writing $\psi=\exp(-ie\,\mathbf r\cdot\mathbf A/\hbar c)\psi'$ removes $\mathbf A$ from both, and the time derivative of the phase leaves the interaction $e\,\mathbf r\cdot\mathbf E$. Since the phase is one at $\mathbf r=0$, no separate contact term remains. The spin interaction is $(e\hbar/2mc)(\boldsymbol\sigma_e-\boldsymbol\sigma_p)\cdot\mathbf B$. On spin matrices $\boldsymbol\sigma_e$ acts as $\boldsymbol\sigma\Phi$ and $\boldsymbol\sigma_p$ as $-\Phi\boldsymbol\sigma$, so that the total spin annihilates the singlet. The anticommutator $\{\sigma_i,\sigma_j\}=2\delta_{ij}$ then gives the triplet-singlet element $(e\hbar/mc)\,\mathbf e\cdot\mathbf B$.

An emitted photon has $\mathbf E=-iN\boldsymbol\epsilon^*$ and $\mathbf B=-iN\hat{\mathbf k}\times\boldsymbol\epsilon^*$, with $N=\sqrt{2\pi\hbar\omega/V}$. M1 emission leaves the spatial state unchanged, so the intermediate propagator is the single pole $1/[\hbar(\Delta-\omega)+i\hbar\Gamma_p/2]$, where $\hbar\Delta$ is the hyperfine splitting. The amplitude for emission followed by annihilation is

$$\mathcal A_M=-\sqrt2\,\psi_0(0)\frac{eN}{mc\,\omega}\,a_m\,\tau\,\mathbf e\cdot(\hat{\mathbf k}\times\boldsymbol\epsilon^*),\qquad a_m=\frac{\omega}{\omega-\Delta-i\Gamma_p/2}.$$

For E1, let $r_iF(r)$ solve $(E_0-\hbar\omega-H)\,r_iF=r_i\psi_0$. Its gradient at the origin is $\delta_{ij}F(0)$. With $q_i\to-i\hbar\partial_i/mc$ in the annihilation amplitude,

$$\mathcal A_E=-\sqrt2\,\psi_0(0)\frac{eN}{mc\,\omega}\,a_e\,S_{ij}\epsilon_i^*e_j,\qquad a_e=-\frac{\hbar\omega F(0)}{\psi_0(0)} .$$

The prefactors are equal, so the relative weight of the two channels comes from the spin and polarisation sums. The average over $\mathbf e$ gives $\delta_{ij}/3$; the soft polarisation sum, averaged over direction, gives $2\delta_{ij}/3$. For the hard photons $\sum\tau^2=\sum\delta^2=2$, and

$$\sum S_{ij}S_{ij}=\sum(2+3\delta^2)=8+6=14 .$$

M1 therefore has weight $(2/3)\cdot2=4/3$ and E1 has $(2/9)\cdot14=28/9$, a ratio of $7/3$. The trace part of $S_{ij}$, which is $J=0$, supplies $\sum(3\delta)^2/3=6$ of the 14, and $J=2$ supplies 8. Relative to M1 they contribute $1$ and $4/3$. The channels do not interfere: $\tau$ is nonzero only for crossed linear polarisations and changes sign when these are exchanged, while $S_{ij}$ does not.

Comparing $\mathcal A_M$ with the singlet annihilation amplitude gives the absolute M1 rate,

$$d\Gamma_M=\Gamma_p\frac{V\omega^2d\omega}{2\pi^2c^3}\,\frac23\,\frac{e^2}{m^2c^2\omega^2}\,\frac{2\pi\hbar\omega}{V}|a_m|^2=\frac{2\alpha}{3\pi}\Gamma_p|a_m|^2x\,dx .$$

Adding E1 and inserting $\Gamma_p$ yields the spectrum

$$\boxed{\frac{d\Gamma}{dx}=\frac{mc^2\alpha^6}{3\pi\hbar}\,x\left[|a_m|^2+\frac73a_e^2\right]}$$

Only one photon of a decay can be soft, so in this range counting photons and counting decays give the same spectrum. Over the full range of $x$ the photon count integrates to three times the decay rate, because each decay contributes three photons.

Two parts make up $\Delta$. The field of the positron's moment has the Fourier transform $4\pi[\boldsymbol\mu_p-\hat{\mathbf q}(\hat{\mathbf q}\cdot\boldsymbol\mu_p)]$, with $\hat{\mathbf q}$ here the direction of the wave vector, and an S state averages it to $8\pi\boldsymbol\mu_p/3$. The moments carry opposite signs, so the energy $-\boldsymbol\mu_e\cdot\mathbf B$ becomes $(2\pi/3)(e\hbar/mc)^2\boldsymbol\sigma_e\cdot\boldsymbol\sigma_p\,\psi_0(0)^2$. Since $\boldsymbol\sigma_e\cdot\boldsymbol\sigma_p$ is $1$ in the triplet and $-3$ in the singlet, the splitting is

$$\frac{8\pi}{3}\frac{e^2\hbar^2}{m^2c^2}\psi_0(0)^2=\frac13mc^2\alpha^4 .$$

The triplet can also annihilate virtually into one photon. The two time orderings, for photon energy $\varepsilon\to0$, combine to

$$\frac1{2\varepsilon}\left[\frac1{2mc^2-\varepsilon}-\frac1{2mc^2+\varepsilon}\right]\to\frac1{4m^2c^4}.$$

With the coupling $4\pi e^2\hbar^2c^2$ and the pair current $\mathbf J=\sqrt2\,\mathbf e$, the transverse components shift the triplet by $\pi e^2\hbar^2|\mathbf J_\perp|^2\psi_0(0)^2/m^2c^2$. Current conservation makes the pair's charge density $\hbar c\,\mathbf k\cdot\mathbf J/2mc^2$, whose Coulomb energy supplies the same expression for the longitudinal component. With $|\mathbf J|^2=2$ the shift is $mc^2\alpha^4/4$. Thus $\hbar\Delta=\tfrac7{12}mc^2\alpha^4$.

The E1 factor requires the P-wave response. Put $\rho=r/a$ and $F=(ma^2/2\hbar^2)\psi_0(0)f$. Since $ma^2/\hbar^2=4/mc^2\alpha^2$ and $\nabla^2(\rho_if)=\rho_i(f''+4f'/\rho)$,

$$\rho f''+4f'+(2-\beta^2\rho)f=2\rho e^{-\rho},\qquad \beta=\sqrt{1+\frac{4\hbar\omega}{mc^2\alpha^2}},\qquad a_e=-\frac{\beta^2-1}{2}f(0).$$

Try $f=Ae^{-\rho}+B\int_1^\beta\phi(s)e^{-\rho s}ds$. The left side acting on $e^{-\rho s}$ gives $[(s^2-\beta^2)\rho-4s+2]e^{-\rho s}$. Writing $\rho e^{-\rho s}=-\partial_se^{-\rho s}$ and integrating by parts leaves an integral that vanishes if $(s^2-\beta^2)\phi'=(2s-2)\phi$. With $\nu=1/\beta$ this reads

$$\frac{\phi'}{\phi}=\frac{1-\nu}{s-\beta}+\frac{1+\nu}{s+\beta},\qquad \phi=(\beta-s)^{1-\nu}(\beta+s)^{1+\nu}.$$

The boundary term vanishes at $s=\beta$ and equals $(1-\beta^2)\phi(1)e^{-\rho}$ at $s=1$. Matching $\rho e^{-\rho}$ and $e^{-\rho}$ separately requires

$$A(1-\beta^2)=2,\qquad B(1-\beta^2)\phi(1)-2A=0 ,$$

so $A=-2/(\beta^2-1)$ and $B=4/[(\beta^2-1)^2\phi(1)]$. The solution is regular and decays. It is unique, because $E_0-\hbar\omega$ lies below every P level. Hence

$$a_e=1-\frac{2}{\beta^2-1}\int_1^\beta ds\left(\frac{\beta-s}{\beta-1}\right)^{1-\nu}\left(\frac{\beta+s}{\beta+1}\right)^{1+\nu}.$$

A direct numerical solution of the radial equation reproduces this expression to rounding error at four energies.

For $\hbar\omega\gg mc^2\alpha^2$, $\nu\to0$ and the integrand tends to $1-s^2/\beta^2$, with integral $2\beta/3$. So $a_e\simeq1-4/3\beta$: the atom has no time to respond, and binding drops out. The bracket becomes $10/3$ and

$$\frac{d\Gamma}{dx}\to\frac{10\,mc^2\alpha^6}{9\pi\hbar}\,x .$$

This can be compared with the three-photon tree rate, the Ore-Powell spectrum. In the present counting it is $(2mc^2\alpha^6/3\pi\hbar)\int dx_2\sum[(1-x_i)/x_jx_k]^2$, where $x_1=x$, $x_1+x_2+x_3=2$, and the sum runs over the three choices of $i$. For small $x$, setting $x_2=1-xu$ turns the integral into $x\int_0^1[1+u^2+(1-u)^2]du=5x/3$, which gives the same line. A Dirac-matrix evaluation of the three-photon amplitude, free of any dipole approximation, gives the coefficient $0.35375$ at $x=0.001$, against $10/9\pi=0.35368$. The relative difference, $2\times10^{-4}$, is within the expected corrections of order $x$.

The approach to this line is slow. With $\beta\simeq2\sqrt x/\alpha$, the first binding correction multiplies it by $1-\tfrac{14}{15}\alpha/\sqrt x$. At $\hbar\omega=10\,mc^2\alpha^2$ this factor is $0.70$, while the full formula gives $0.758$, so higher terms still matter there.

For $\hbar\omega\ll mc^2\alpha^2$, put $\beta=1+\varepsilon$ and $s=1+\varepsilon t$. The integral is $\varepsilon\int_0^1(1+\varepsilon\ln(1-t)+\varepsilon t)dt=\varepsilon(1-\varepsilon/2)$, its prefactor is $(1-\varepsilon/2)/\varepsilon$, and therefore

$$a_e\simeq\varepsilon\simeq\frac{2\hbar\omega}{mc^2\alpha^2}.$$

E1 emission dies out because the bound charges respond as a static polarisable system. M1 emission persists, since its energy denominator is still just $\hbar\omega$ as long as $\omega\gg\Delta$. The spectrum then follows a second straight line, with $3/10$ of the Ore-Powell slope.

At $\omega=\Delta$ the intermediate parapositronium becomes real. Integrating over the narrow peak with $\int d\omega/[(\omega-\Delta)^2+\Gamma_p^2/4]=2\pi/\Gamma_p$ gives

$$\Gamma_{M1}=\frac{2\alpha}{3\pi}\,\frac{\hbar^2\Delta^3}{m^2c^4}\,\Gamma_p\,\frac{2\pi}{\Gamma_p}=\frac{4\alpha\hbar^2\Delta^3}{3m^2c^4},$$

the ordinary M1 transition rate, independent of how fast parapositronium decays. Far below the peak, for $\omega\ll\Delta$, $a_m\simeq-\omega/\Delta$ and the spectrum falls as $x^3$. The energy denominators are then constant, so the squared amplitude is proportional to the squared soft field, which gives one factor of $\omega$, and the photon phase space gives $\omega^2$.

For real positronium $mc^2\alpha^2=27.21$ eV, $\hbar\Delta=8.45\times10^{-4}$ eV and $\hbar\Gamma_p=5.29\times10^{-6}$ eV at this order. Take $\hbar\omega=mc^2\alpha^2$, so that $\beta=\sqrt5$ and $a_e=0.512$. The bracket is $1+\tfrac73(0.512)^2=1.61$, which is $0.483$ of its asymptotic value $10/3$. With $\Gamma_p=8.03\times10^9\ \mathrm{s^{-1}}$ and $x=\alpha^2=5.33\times10^{-5}$,

$$\frac{d\Gamma}{dx}=\frac{2(0.00730)}{3\pi}(5.33\times10^{-5})(8.03\times10^9)(1.61)\ \mathrm{s^{-1}}\approx1.07\times10^3\ \mathrm{s^{-1}} .$$

Dividing by $mc^2=5.11\times10^5$ eV gives $2.09\times10^{-3}\ \mathrm{s^{-1}\,eV^{-1}}$. Binding has halved the rate at this energy. The two channels become equal when $a_e=\sqrt{3/7}$, at 68 eV; above that E1 dominates.

Toward lower energy the ratio to the Ore-Powell line does not settle at $0.3$. It is $0.316$ at 2.7 eV, $0.302$ at 0.27 eV, and $0.306$ at 0.08 eV. The rise at the end comes from the tail of the hyperfine peak, where $|a_m|^2\simeq1+2\Delta/\omega$. The plateau is thus a shallow minimum between the two scales.

Orthopositronium has a leading-order decay rate of $7.21\times10^6\ \mathrm{s^{-1}}$. Of all decays, a fraction $3.5\times10^{-9}$ has a photon between 1 eV and $mc^2\alpha^2$; the linear law would give $8.1\times10^{-9}$. The M1 line has a rate of $3.42\times10^{-8}\ \mathrm{s^{-1}}$, or $4.7\times10^{-15}$ of all decays. Integrating the spectrum over 40 widths on either side of the peak gives $3.40\times10^{-8}\ \mathrm{s^{-1}}$, the shortfall being mainly the Lorentzian tails outside the window.

Near the peak the leading-order formula needs care. The width is $\Gamma_p=\tfrac67\alpha\Delta$, so an omitted correction of relative order $\alpha$ to $\Delta$ can move the peak by about its own width. The rate at a fixed energy inside the peak is then unreliable, although the area changes only by a relative amount of order $\alpha$. Away from the peak the same shift changes the M1 rate by a relative amount of about $2\alpha\Delta/|\omega-\Delta|$. This is of order $\alpha$ where $|\omega-\Delta|$ is comparable to $\Delta$, greater on the flanks of the peak, and much smaller for $\omega\gg\Delta$. Other radiative corrections are not included. At $\hbar\omega\sim mc^2$ the dipole description fails and the full three-photon amplitude is needed. The numerical output lists the spectrum on both sides of the peak.

## Table of computed values

```
alpha = 0.007297353
m c^2 = 510998.95 eV
m c^2 alpha^2 = 27.2114 eV
hyperfine: contact part / (m c^2 alpha^4) = 0.33333
hyperfine: annihilation part / (m c^2 alpha^4) = 0.25000
hyperfine splitting, leading order = 8.4528e-04 eV
p-Ps width hbar*Gamma_p = 5.2871e-06 eV
p-Ps decay rate = 8.0325e+09 1/s
o-Ps decay rate, leading order = 7.2112e+06 1/s
sum tau^2 = 2.00000, sum S_ij^2 = 14.00000
E1/M1 weight = 2.33333 (J=0: 1.00000, J=2: 1.33333)
soft coefficient, three-photon Dirac, x=0.001: 0.353748
soft coefficient, E1 + M1 with a_e=a_m=1: 0.353678
Ore-Powell integral = 0.86960, pi^2-9 = 0.86960
largest a_e error against radial equation = 8.9e-16
a_e/(E/(m c^2 alpha^2)) at low energy = 1.99993
(1-a_e)*beta at beta=1000: 1.33252
E/(mc2 alpha^2) | E (eV) | a_e | |a_m|^2 | ratio to linear law | dGamma/dE (1/s/eV)
 0.003 |    0.0816 | 0.00593 | 1.02104 | 0.30634 | 3.9708e-06
 0.010 |    0.2721 | 0.01930 | 1.00624 | 0.30213 | 1.3055e-05
 0.030 |    0.8163 | 0.05416 | 1.00207 | 0.30268 | 3.9234e-05
 0.100 |    2.7211 | 0.14847 | 1.00062 | 0.31562 | 1.3637e-04
 0.250 |    6.8028 | 0.27441 | 1.00025 | 0.35279 | 3.8108e-04
 0.500 |   13.6057 | 0.39170 | 1.00012 | 0.40744 | 8.8023e-04
 1.000 |   27.2114 | 0.51183 | 1.00006 | 0.48340 | 2.0887e-03
 3.000 |   81.6342 | 0.67839 | 1.00002 | 0.62216 | 8.0647e-03
10.000 |  272.1139 | 0.80885 | 1.00001 | 0.75797 | 3.2750e-02
E/hyperfine | E (eV) | |a_m|^2 | (7/3) a_e^2 | dGamma/dE (1/s/eV)
  0.1 | 8.4528e-05 | 1.23455e-02 | 9.006e-11 | 4.9710e-11
  0.5 | 4.2264e-04 | 9.99961e-01 | 2.251e-09 | 2.0132e-08
  1.0 | 8.4528e-04 | 1.02241e+05 | 9.004e-09 | 4.1168e-03
  2.0 | 1.6906e-03 | 3.99996e+00 | 3.601e-08 | 3.2212e-07
 10.0 | 8.4528e-03 | 1.23457e+00 | 8.986e-07 | 4.9711e-07
power of E in the spectrum far below the peak = 3.0029
M1 line rate, golden rule = 3.4190e-08 1/s
peak area within 40 widths = 3.3968e-08 1/s
half-window of that area = 2.1148e-04 eV
M1 line rate / o-Ps decay rate = 4.741e-15
energy where E1 equals M1 = 68.484 eV
the same in units m c^2 alpha^2 = 2.5167
decay fraction, photon from 1 eV to m c^2 alpha^2 = 3.5204e-09
same fraction from the linear law = 8.1413e-09
ratio of the two fractions = 0.4324
```
